# Barrier and instability current of a perpendicular layer in a transverse field: a program that tests the result

```python
"""Transverse field on a perpendicular layer: barrier versus instability current.

Result under test: with energy e = -mz^2/2 - h*mx (unit Ms*HK) and a spin torque
a*m x (m x z), the barrier scales as (1-h)^2, while the weak-damping threshold is
a_c = alpha*F(h), F = (1-h^2/2)/sqrt(1-h^2) = 1 + h^4/8 + ...
Symbols: m unit magnetization, h transverse field / HK, a spin-torque field / HK,
alpha Gilbert damping, r orbit radius in the (mx,my) plane about (h,0).
Time unit: 1/(gamma*HK). Options of the model: chi (angle-dependent efficiency),
tilt (polarizer angle towards x), fieldlike (field-like / damping-like torque),
kappa (second-order anisotropy).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def cross(u, v):
    return (u[1]*v[2] - u[2]*v[1], u[2]*v[0] - u[0]*v[2], u[0]*v[1] - u[1]*v[0])


def velocity(m, a, h, alpha, chi=0.0, tilt=0.0, fieldlike=0.0, kappa=0.0):
    """Gilbert equation solved for dm/dt."""
    p = (np.sin(tilt), 0.0, np.cos(tilt))
    strength = a/(1 + chi*(m[0]*p[0] + m[2]*p[2]))
    mp = cross(m, p)
    anis = m[2]*(1 + kappa*(1 - m[2]**2))
    field = (h - strength*(mp[0] - fieldlike*p[0]),
             -strength*mp[1],
             anis - strength*(mp[2] - fieldlike*p[2]))
    mh = cross(m, field)
    torque = (-mh[0], -mh[1], -mh[2])
    mt = cross(m, torque)
    return [(torque[i] + alpha*mt[i])/(1 + alpha**2) for i in range(3)]


def linearize(a, h, alpha, **options):
    """Numerical fixed point in the upper well and its 2x2 Jacobian."""
    def flow(q):
        m = (q[0], q[1], np.sqrt(1 - q[0]**2 - q[1]**2))
        return np.array(velocity(m, a, h, alpha, **options)[:2])

    def jacobian(q, step=1e-5):
        cols = [(flow(q + d) - flow(q - d))/(2*step) for d in step*np.eye(2)]
        return np.array(cols).T

    q = np.array([h, 0.0])
    for _ in range(10):
        q = q - np.linalg.solve(jacobian(q), flow(q))
    assert np.max(np.abs(flow(q))) < 1e-12
    return q, jacobian(q)


def threshold(h, alpha, **options):
    """Smallest torque with a growing mode, from eigenvalues."""
    def growth(a):
        return np.max(np.linalg.eigvals(linearize(a, h, alpha, **options)[1]).real)
    return brentq(growth, 0.3*alpha, 3*alpha, xtol=1e-14, rtol=1e-12)


def factor(h):
    return (1 - h**2/2)/np.sqrt(1 - h**2)


def exact_threshold(h, alpha):
    def balance(a):
        q = h**2/(1 + a**2)
        return a - alpha*(1 - q/2)/np.sqrt(1 - q)
    return brentq(balance, 0.3*alpha, 3*alpha, xtol=1e-14)


def orbit_threshold(r, h):
    """Torque / alpha that balances damping on the orbit of radius r."""
    def integrand(psi):
        mz = np.sqrt(max(1 - (h + r)**2, 0.0) + 4*h*r*np.sin(psi/2)**2)
        return mz + h**2*np.sin(psi)**2/mz
    return quad(integrand, 0, np.pi, epsabs=1e-10, epsrel=1e-10)[0]/np.pi


def saddle_threshold(h):
    g = np.sqrt(h*(1 - h))
    return 4*g/np.pi + 4*h**2/(3*np.pi*g)


def orbit_work(r, h):
    """Time integration of one undamped orbit: loss, pumping, period, radius error."""
    def rhs(t, y):
        m = y[:3]
        v = velocity(m, 0.0, h, 0.0)
        mh = cross(m, (h, 0.0, m[2]))
        mz = cross(m, (0.0, 0.0, 1.0))
        return v + [sum(c*c for c in mh), sum(c*d for c, d in zip(mh, mz))]

    def crossing(t, y):
        return y[1]
    crossing.direction = 1
    start = [h + r, 0.0, np.sqrt(1 - (h + r)**2), 0.0, 0.0]
    span = 1.5*2*np.pi/np.sqrt(1 - h**2)
    run = solve_ivp(rhs, (0, span), start, method="DOP853", rtol=1e-11,
                    atol=1e-14, events=crossing)
    period, end = run.t_events[0][-1], run.y_events[0][-1]
    assert period > 1.0
    error = np.max(np.abs(np.hypot(run.y[0] - h, run.y[1]) - r))
    return end[3], end[4], period, error


# --- barrier from the energy surface: best equator point and a path through it
def energy(theta, phi, h):
    return -0.5*np.cos(theta)**2 - h*np.sin(theta)*np.cos(phi)


def barrier_ratio(h):
    theta = np.linspace(0, np.pi, 4001)
    phi = np.linspace(-np.pi, np.pi, 401)
    bottom = np.min(energy(theta[:, None], phi[None, :], h))
    pass_height = np.min(energy(np.pi/2, phi, h))
    left, right = np.arcsin(h), np.pi - np.arcsin(h)
    path = energy(np.linspace(left, right, 4001), 0.0, h)
    assert abs(np.max(path) - pass_height) < 1e-9
    return (pass_height - bottom)/0.5


for h in (0.1, 0.2, 0.5, 0.8):
    assert abs(barrier_ratio(h) - (1 - h)**2) < 1e-5   # angular grid error

# --- threshold from eigenvalues against the weak-damping factor
for h in (0.0, 0.2, 0.5, 0.8):
    assert abs(threshold(h, 1e-3)/1e-3 - factor(h)) < 1e-5
x = sp.symbols("x", positive=True)
series = sp.series((1 - x**2/2)/sp.sqrt(1 - x**2), x, 0, 6).removeO()
assert sp.simplify(series - 1 - x**4/8) == 0

# --- exact condition, fixed point and determinant where weak damping fails
strong_h, strong_alpha = 0.95, 0.05
strong_a = threshold(strong_h, strong_alpha)
assert abs(strong_a/exact_threshold(strong_h, strong_alpha) - 1) < 1e-5
assert abs(strong_a/strong_alpha/factor(strong_h) - 1) > 0.01
point, jac = linearize(strong_a, strong_h, strong_alpha)
assert abs(point[0] - strong_h/(1 + strong_a**2)) < 1e-9
determinant = (1 + strong_a**2 - strong_h**2)/(1 + strong_alpha**2)
assert abs(np.linalg.det(jac) - determinant) < 1e-6

# --- orbit balance from time integration
for r, h in ((0.5, 0.2), (0.3, 0.5)):
    loss, pump, period, error = orbit_work(r, h)
    assert error < 1e-8
    assert abs(pump - 2*np.pi*r**2) < 1e-7
    assert abs(loss/pump - orbit_threshold(r, h)) < 1e-7
h0 = 0.2
small_r = 0.002
loss, pump, period, error = orbit_work(small_r, h0)
loss_rate, pump_rate = loss/period/small_r**2, pump/period/small_r**2
assert abs(loss_rate - (1 - h0**2/2)) < 2e-5          # corrections of order r^2
assert abs(pump_rate - np.sqrt(1 - h0**2)) < 2e-5

# --- the well bottom is the hardest orbit for modest fields
for h in (0.1, 0.2, 0.5, 0.7):
    radii = np.linspace(0.01, 1, 60)*(1 - h)
    assert max(orbit_threshold(r, h) for r in radii) < factor(h)
    assert abs(orbit_threshold(1 - h, h) - saddle_threshold(h)) < 1e-6
h_limit = brentq(lambda h: saddle_threshold(h) - factor(h), 0.5, 0.8)
assert orbit_threshold(1 - h_limit - 0.02, h_limit + 0.02) > factor(h_limit + 0.02)

# --- full trajectories just below and just above threshold
run_alpha = 0.03
final_mz = []
for ratio in (0.95, 1.05):
    a = ratio*run_alpha*factor(h0)
    mx = h0 + 0.05
    run = solve_ivp(lambda t, m: velocity(m, a, h0, run_alpha), (0, 4000),
                    [mx, 0.0, np.sqrt(1 - mx**2)], method="DOP853",
                    rtol=1e-8, atol=1e-10)
    final_mz.append(run.y[2, -1])
    sign = 1 if ratio < 1 else -1
    assert abs(run.y[2, -1] - sign*np.sqrt(1 - h0**2/(1 + a**2))) < 2e-3

# --- worked example, rough values of a CoFeB/MgO perpendicular junction
Ms, thickness, diameter = 1000.0, 1.5e-7, 30e-7        # emu/cm3, cm, cm
HK, alpha, eta, temperature = 4000.0, 0.01, 0.6, 300.0  # Oe, -, -, K
hbar, kT = const.hbar*1e7, const.k*1e7*temperature      # erg s, erg
area = np.pi*diameter**2/4
Eb0 = 0.5*Ms*HK*area*thickness                          # erg
delta0, deltah = Eb0/kT, Eb0*(1 - h0)**2/kT
erg_to_eV = 1e-7/const.e
J0 = 2*const.e*alpha*Ms*thickness*HK/(hbar*eta)         # A/cm2, charge in coulomb
Jh = J0*factor(h0)
gamma = const.e/const.m_e*1e-4                          # rad/(s Oe), g = 2
f0 = gamma*HK/(2*np.pi)*1e-9
fh = f0*np.sqrt(1 - h0**2)
f_numeric = np.max(np.linalg.eigvals(linearize(0.0, h0, 1e-4)[1]).imag)*f0
assert abs(f_numeric/fh - 1) < 1e-6

# --- neglected effects, each as threshold at h0 divided by threshold at zero field
numeric_ratio = threshold(h0, alpha)/threshold(0.0, alpha)
assert abs(numeric_ratio - factor(h0)) < 1e-6


def efficiency_threshold(h, chi):
    c = np.sqrt(1 - h**2)
    return alpha*(2 - h**2)/(2*c/(1 + chi*c) + chi*h**2/(1 + chi*c)**2)


chi = eta**2                                            # equal electrodes
eff_ratio, tilt_ratio = [], []
reference_field = 10000.0                               # Oe
beta = np.arcsin(h0*HK/reference_field)
for sign in (1, -1):                                    # P to AP, then AP to P
    start, tilted = threshold(0.0, alpha, chi=sign*chi), threshold(h0, alpha, chi=sign*chi)
    assert abs(tilted/efficiency_threshold(h0, sign*chi) - 1) < 1e-4  # order alpha^2
    eff_ratio.append(tilted/start)
    value = threshold(h0, alpha, tilt=sign*beta)/alpha
    overlap = np.sqrt(1 - h0**2)*np.cos(beta) + sign*h0*np.sin(beta)
    assert abs(value - (1 - h0**2/2)/overlap) < 1e-4    # order alpha^2
    tilt_ratio.append(value)
assert eff_ratio[0] < 1 < eff_ratio[1] and tilt_ratio[0] < 1 < tilt_ratio[1]
fl = 0.3
fl_zero = threshold(0.0, alpha, fieldlike=fl)/alpha
fl_ratio = threshold(h0, alpha, fieldlike=fl)/alpha/fl_zero
kappa = 0.05
k_ratio = threshold(h0, alpha, kappa=kappa)/threshold(0.0, alpha, kappa=kappa)
assert abs((k_ratio - factor(h0))/(2*kappa*h0**2) - 1) < 0.1  # next order in h^2

# thermal orbit radius in the well at h0 and zero current, from the Boltzmann weight
# on the sphere; a current near threshold makes the spread grow well beyond it
rr = (np.arange(800) + 0.5)/800*(1 - h0)
pp = (np.arange(400) + 0.5)/400*2*np.pi
R, P = np.meshgrid(rr, pp)
weight = R*np.exp(-delta0*R**2)/np.sqrt(1 - h0**2 - R**2 - 2*h0*R*np.cos(P))
r_thermal = np.sqrt(np.sum(weight*R**2)/np.sum(weight))
assert abs(r_thermal**2*delta0 - 1) < 0.05

# straight wall across the disc with the profile of an infinite film, which does not
# fit in the disc: a profile relaxed within the disc costs less, so this is no test of
# whether rigid rotation is the cheaper path; exchange stiffness in erg/cm
exchange, K = 1e-6, 0.5*Ms*HK


def wall_kT(h):
    low = np.arcsin(h)
    integral = quad(lambda th: np.sin(th) - h, low, np.pi - low)[0]
    return 2*np.sqrt(exchange*K)*integral*diameter*thickness/kT


assert wall_kT(0.0) > delta0 and wall_kT(h0) > deltah
current = J0*area                                       # A
oersted = 0.2*current/(diameter/2)                      # Oe at the rim
RA = 5.0                                                # ohm um2
voltage = J0*1e-8*RA                                    # V

print("h, barrier ratio, threshold factor (no unit):")
for h in (0.1, 0.2, 0.3, 0.5):
    print(f"  {h:.1f}  {barrier_ratio(h):.4f}  {threshold(h, 1e-3)/1e-3:.6f}")
print(f"h^4/8 at h={h0}: {h0**4/8:.6f}")
print(f"loss rate/(alpha r^2), small orbit: {loss_rate:.5f}")
print(f"pumping rate/(a r^2), small orbit: {pump_rate:.5f}")
print(f"saddle-orbit threshold/alpha, h={h0}: {saddle_threshold(h0):.4f}")
print(f"h where saddle orbit becomes harder: {h_limit:.4f}")
print(f"final mz at 0.95, 1.05 of threshold: {final_mz[0]:.4f}, {final_mz[1]:.4f}")
print(f"  (trajectories: h={h0}, alpha={run_alpha})")
print(f"h={strong_h}, alpha={strong_alpha}: weak factor {factor(strong_h):.4f}")
print(f"  same case, exact factor: {strong_a/strong_alpha:.4f}")
print(f"Ms: {Ms:.0f} emu/cm3;  HK: {HK/1000:.1f} kOe")
print(f"thickness: {thickness*1e7:.1f} nm;  diameter: {diameter*1e7:.0f} nm")
print(f"alpha: {alpha};  eta: {eta};  temperature: {temperature:.0f} K")
print(f"transverse field: {h0*HK/1000:.2f} kOe (h={h0})")
print(f"barrier at h=0: {delta0:.2f} kT = {Eb0*erg_to_eV:.3f} eV")
print(f"barrier at h={h0}: {deltah:.2f} kT = {deltah*kT*erg_to_eV:.3f} eV")
print(f"Boltzmann escape factor grows by: {np.exp(delta0 - deltah):.2e}")
print(f"critical current density, h=0: {J0/1e6:.4f} MA/cm2")
print(f"critical current density, h={h0}: {Jh/1e6:.4f} MA/cm2")
print(f"critical current, h=0: {current*1e6:.3f} uA")
print(f"critical current, h={h0}: {Jh*area*1e6:.3f} uA")
print(f"precession frequency, h=0 and {h0}: {f0:.2f}, {fh:.2f} GHz")
print(f"damping time 1/(alpha gamma HK): {1e9/(alpha*gamma*HK):.2f} ns")
print("Neglected effects, threshold(h=0.2)/threshold(0):")
print(f"  ideal model, alpha={alpha}: {numeric_ratio:.6f}")
print(f"  exact minus weak-damping: {exact_threshold(h0, alpha)/alpha - factor(h0):.1e}")
print(f"  fixed current, chi={chi:.2f}, P to AP: {eff_ratio[0]:.4f}")
print(f"  fixed current, chi={chi:.2f}, AP to P: {eff_ratio[1]:.4f}")
print(f"  reference field: {reference_field/1000:.0f} kOe, tilt {np.degrees(beta):.2f} deg")
print(f"  reference tilt, P to AP: {tilt_ratio[0]:.4f}")
print(f"  reference tilt, AP to P: {tilt_ratio[1]:.4f}")
print(f"  field-like ratio {fl}: {fl_ratio:.5f}")
print(f"  (field-like, threshold/alpha at h=0: {fl_zero:.5f})")
print(f"  second-order anisotropy {kappa}: {k_ratio:.5f}")
print(f"rms thermal orbit radius at zero current, h={h0}: {r_thermal:.4f}")
print(f"orbit threshold/alpha there, h=0: {orbit_threshold(r_thermal, 0.0):.4f}")
print(f"orbit threshold/alpha there, h={h0}: {orbit_threshold(r_thermal, h0):.4f}")
print(f"exchange stiffness: {exchange:.0e} erg/cm")
print(f"wall width pi*sqrt(A/K): {np.pi*np.sqrt(exchange/K)*1e7:.1f} nm")
print(f"wall cost with infinite-film profile, h=0 and {h0}: {wall_kT(0.0):.1f}, {wall_kT(h0):.1f} kT")
print(f"Oersted field at rim: {oersted:.2f} Oe")
print(f"junction voltage at RA={RA:.0f} ohm um2: {voltage:.3f} V")
print("every check passed")
```

Running it gives:

```
h, barrier ratio, threshold factor (no unit):
  0.1  0.8100  1.000013
  0.2  0.6400  1.000208
  0.3  0.4900  1.001112
  0.5  0.2500  1.010363
h^4/8 at h=0.2: 0.000200
loss rate/(alpha r^2), small orbit: 0.98000
pumping rate/(a r^2), small orbit: 0.97979
saddle-orbit threshold/alpha, h=0.2: 0.5517
h where saddle orbit becomes harder: 0.7281
final mz at 0.95, 1.05 of threshold: 0.9798, -0.9798
  (trajectories: h=0.2, alpha=0.03)
h=0.95, alpha=0.05: weak factor 1.7574
  same case, exact factor: 1.7113
Ms: 1000 emu/cm3;  HK: 4.0 kOe
thickness: 1.5 nm;  diameter: 30 nm
alpha: 0.01;  eta: 0.6;  temperature: 300 K
transverse field: 0.80 kOe (h=0.2)
barrier at h=0: 51.20 kT = 1.324 eV
barrier at h=0.2: 32.77 kT = 0.847 eV
Boltzmann escape factor grows by: 1.01e+08
critical current density, h=0: 3.0385 MA/cm2
critical current density, h=0.2: 3.0392 MA/cm2
critical current, h=0: 21.478 uA
critical current, h=0.2: 21.483 uA
precession frequency, h=0 and 0.2: 11.20, 10.97 GHz
damping time 1/(alpha gamma HK): 1.42 ns
Neglected effects, threshold(h=0.2)/threshold(0):
  ideal model, alpha=0.01: 1.000208
  exact minus weak-damping: -4.3e-08
  fixed current, chi=0.36, P to AP: 0.9895
  fixed current, chi=0.36, AP to P: 1.0232
  reference field: 10 kOe, tilt 4.59 deg
  reference tilt, P to AP: 0.9873
  reference tilt, AP to P: 1.0201
  field-like ratio 0.3: 1.00033
  (field-like, threshold/alpha at h=0: 1.00301)
  second-order anisotropy 0.05: 1.00415
rms thermal orbit radius at zero current, h=0.2: 0.1406
orbit threshold/alpha there, h=0: 0.9901
orbit threshold/alpha there, h=0.2: 0.9901
exchange stiffness: 1e-06 erg/cm
wall width pi*sqrt(A/K): 22.2 nm
wall cost with infinite-film profile, h=0 and 0.2: 61.5, 43.4 kT
Oersted field at rim: 2.86 Oe
junction voltage at RA=5 ohm um2: 0.152 V
every check passed
```
